# Schottky and Frenkel Defects and the Conductivity Knee of Doped NaCl: verification in Python

```python
"""Schottky and Frenkel defects, and the conductivity knee of doped NaCl.

Results under test:
  pure crystal      x_c = x_a = exp(-g_S/2kT)
  Frenkel crystal   n/N = sqrt(2) exp(-g_F/2kT), two interstitial sites per cation
  doped crystal     x_c = c/2 + sqrt(c^2/4 + K), K = exp(-g_S/kT)
  conductivity      sigma = 4 e^2 nu x_c exp(-h_m/kT) / (a kT)   (Gaussian)
  knee              T* = h_S / (s_S + 2 k ln(1/c))
x_c, x_a: site fractions of cation and anion vacancies; c: dopant fraction;
g = h - T s: formation free energy; h_m: migration energy; nu: attempt rate;
a: cubic lattice constant. Energies are in eV unless a name says otherwise.
The material parameters are round model values.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.special import gammaln

k_eV = const.k / const.e
h_S, s_S_over_k = 2.4, 8.0
h_m, nu, a_cm = 0.7, 1.0e13, 5.6e-8
c_dopant = 1.0e-5
h_F, s_F_over_k, T_F = 1.5, 5.0, 600.0
e2_erg_cm = const.e**2 / (4 * np.pi * const.epsilon_0) * 1e9
siemens_per_cm = 1e2 / (4 * np.pi * const.epsilon_0)  # in 1/s


def pair_constant(T):
    return np.exp(s_S_over_k - h_S / (k_eV * T))


def vacancies(T, c):
    K = pair_constant(T)
    x_c = c / 2 + np.sqrt(c**2 / 4 + K)
    return x_c, K / x_c


def conductivity(T, c):
    """Gaussian conductivity in 1/s."""
    kT_erg = const.k * T * 1e7
    x_c = vacancies(T, c)[0]
    return (4 * e2_erg_cm * nu * x_c * np.exp(-h_m / (k_eV * T))
            / (a_cm * kT_erg))


def local_energy(T, c):
    x_c, x_a = vacancies(T, c)
    return h_m + h_S * x_a / (x_c + x_a)


def marker_temperature(c, ratio):
    """Temperature at which K = ratio * c^2."""
    return h_S / (k_eV * (s_S_over_k - np.log(ratio * c**2)))


def mean_number(n, log_weight):
    w = np.exp(log_weight - log_weight.max())
    return np.sum(n * w) / np.sum(w)


# --- explicit partition sums on a finite crystal ---
N = 1.0e8
n = np.arange(0, 6001, dtype=float)


def schottky_sum(T, dopants):
    """Mean vacancy site fractions at fixed numbers of all ions."""
    anions = N + dopants            # host cations: N - dopants
    sites = anions + n
    logw = (2 * gammaln(sites + 1) - gammaln(n + dopants + 1)
            - gammaln(n + 1) + n * np.log(pair_constant(T)))
    n_a = mean_number(n, logw)
    M = anions + n_a
    return (n_a + dopants) / M, n_a / M, dopants / M


T_test = 900.0
x_sum_pure = schottky_sum(T_test, 0.0)[0]
g_S_test = h_S - T_test * s_S_over_k * k_eV
x_half = np.exp(-g_S_test / (2 * k_eV * T_test))
# The mean and the most probable number differ by order 1/n.
assert abs(x_sum_pure / x_half - 1) < 1e-3

xc_sum, xa_sum, c_sum = schottky_sum(T_test, 1000.0)
xc_formula, xa_formula = vacancies(T_test, c_sum)
assert abs(xc_sum / xc_formula - 1) < 1e-3
assert abs(xa_sum / xa_formula - 1) < 2e-3

K_F = np.exp(s_F_over_k - h_F / (k_eV * T_F))
logw_F = (gammaln(N + 1) - gammaln(n + 1) - gammaln(N - n + 1)
          + gammaln(2 * N + 1) - gammaln(n + 1) - gammaln(2 * N - n + 1)
          + n * np.log(K_F))
frenkel_sum = mean_number(n, logw_F) / N
frenkel_formula = np.sqrt(2) * np.exp(
    -(h_F - T_F * s_F_over_k * k_eV) / (2 * k_eV * T_F))
assert abs(frenkel_sum / frenkel_formula - 1) < 1e-3


# Independent vacancies give half the energy, adjacent ones the whole.
def bound_pair_sum(T):
    places = 6 * N
    logw = (gammaln(places + 1) - gammaln(n + 1)
            - gammaln(places - n + 1) + n * np.log(pair_constant(T)))
    return mean_number(n, logw) / N


T_lo, T_hi = 890.0, 910.0
d_beta = 1 / (k_eV * T_lo) - 1 / (k_eV * T_hi)
E_free = np.log(schottky_sum(T_hi, 0.0)[0]
                / schottky_sum(T_lo, 0.0)[0]) / d_beta
E_bound = np.log(bound_pair_sum(T_hi) / bound_pair_sum(T_lo)) / d_beta
assert abs(E_free / (h_S / 2) - 1) < 2e-3
assert abs(E_bound / h_S - 1) < 2e-3

# --- conductivity from the drift of a vacancy, summed over jumps, in SI ---
a_m = a_cm * 1e-2
jumps = [np.array(v) * a_m / 2 for v in itertools.product((-1, 0, 1), repeat=3)
         if sum(abs(q) for q in v) == 2]
assert len(jumps) == 12
field = 1e5  # V/m
rate = nu * np.exp(-h_m / (k_eV * T_test))
drift = sum(r[0] * rate * np.exp(const.e * field * r[0]
                                / (2 * const.k * T_test)) for r in jumps)
density = 4 / a_m**3 * vacancies(T_test, c_dopant)[0]
sigma_SI = density * const.e * drift / field
sigma_from_jumps = sigma_SI / (4 * np.pi * const.epsilon_0)
assert abs(sigma_from_jumps / conductivity(T_test, c_dopant) - 1) < 1e-6


# --- slopes and knee from the full conductivity curve ---
def log_sigma_T(beta):
    T = 1 / (k_eV * beta)
    return np.log(conductivity(T, c_dopant) * T)


def numerical_energy(T, step=1e-3):
    b = 1 / (k_eV * T)
    return -(log_sigma_T(b + step) - log_sigma_T(b - step)) / (2 * step)


for T in (700.0, 850.0, 900.0, 1000.0):
    assert abs(numerical_energy(T) - local_energy(T, c_dopant)) < 1e-5

# Far tangents of the model curve; the hot one is a mathematical limit only.
T_hot, T_cold = 2500.0, 450.0
b_hot, b_cold = 1 / (k_eV * T_hot), 1 / (k_eV * T_cold)
E_hot, E_cold = numerical_energy(T_hot), numerical_energy(T_cold)
b_cross = ((log_sigma_T(b_hot) + E_hot * b_hot
            - log_sigma_T(b_cold) - E_cold * b_cold) / (E_hot - E_cold))
T_cross = 1 / (k_eV * b_cross)
T_knee = h_S / (k_eV * (s_S_over_k + 2 * np.log(1 / c_dopant)))
assert abs(T_cross - T_knee) < 0.1
assert abs(E_hot - (h_m + h_S / 2)) < 1e-3
assert abs(E_cold - h_m) < 1e-3

T_mid = marker_temperature(c_dopant, 0.75)
assert abs(numerical_energy(T_mid) - (E_hot + E_cold) / 2) < 1e-3

beta_grid = np.linspace(1 / (k_eV * 1300), 1 / (k_eV * 600), 4001)
curvature = np.diff(log_sigma_T(beta_grid), 2)
T_curved = 1 / (k_eV * beta_grid[1 + np.argmax(curvature)])
T_bend = marker_temperature(c_dopant, 0.5)
assert abs(T_curved - T_bend) < 0.5

xc_knee, xa_knee = vacancies(T_knee, c_dopant)
assert abs(xc_knee / c_dopant - (1 + np.sqrt(5)) / 2) < 1e-9

# --- output ---
print(f"h_S = {h_S:.2f} eV, s_S = {s_S_over_k:.1f} k, h_m = {h_m:.2f} eV")
print(f"nu = {nu:.1e} 1/s, a = {a_cm:.2e} cm, c = {c_dopant:.1e}")
print(f"k = {k_eV:.6e} eV/K, e^2 = {e2_erg_cm:.5e} erg cm")
print(f"1 S/cm = {siemens_per_cm:.5e} 1/s")
print(f"Partition sums: N = {N:.1e}, T = {T_test:.0f} K")
print(f"g_S at this T = {g_S_test:.4f} eV")
print(f"pure x: sum {x_sum_pure:.5e}, formula {x_half:.5e}")
print(f"doped, c = {c_sum:.5e}")
print(f"  x_c: sum {xc_sum:.5e}, formula {xc_formula:.5e}")
print(f"  x_a: sum {xa_sum:.5e}, formula {xa_formula:.5e}")
print(f"Energy from sum, separate vacancies = {E_free:.4f} eV")
print(f"Energy from sum, adjacent vacancies = {E_bound:.4f} eV")
print(f"Frenkel: h_F = {h_F:.2f} eV, s_F = {s_F_over_k:.1f} k, T = {T_F:.0f} K")
print(f"  n/N: sum {frenkel_sum:.5e}, formula {frenkel_formula:.5e}")
print("Doped NaCl: T [K], sqrt(K), x_c, x_a, sigma [1/s], slope energy [eV]")
for T in (600.0, 700.0, 800.0, 900.0, 1000.0, 1050.0):
    xc, xa = vacancies(T, c_dopant)
    print(f"{T:6.0f} {np.sqrt(pair_constant(T)):.3e} {xc:.3e} {xa:.3e} "
          f"{conductivity(T, c_dopant):.3e} {local_energy(T, c_dopant):.3f}")
print(f"Knee T*, formula = {T_knee:.2f} K")
print(f"Knee T*, crossing of far tangents = {T_cross:.2f} K")
print(f"1000/T* = {1000 / T_knee:.4f} 1/K")
print(f"kT* = {k_eV * T_knee:.5f} eV")
print(f"Knee: x_c = {xc_knee:.4e}, x_a = {xa_knee:.4e}")
print(f"Knee: x_c/c = {xc_knee / c_dopant:.4f}")
print(f"Knee: slope energy = {local_energy(T_knee, c_dopant):.4f} eV")
sigma_knee = conductivity(T_knee, c_dopant)
print(f"Knee: sigma = {sigma_knee:.4e} 1/s")
print(f"Knee: sigma = {sigma_knee / siemens_per_cm:.4e} S/cm")
print(f"Hot tangent energy = {E_hot:.4f} eV")
print(f"Cold tangent energy = {E_cold:.4f} eV")
print(f"h_S from twice their difference = {2 * (E_hot - E_cold):.4f} eV")
print(f"Halfway slope at T = {T_mid:.2f} K")
print(f"Greatest curvature: formula {T_bend:.2f} K, grid {T_curved:.2f} K")
for c in (1e-6, 1e-5, 1e-4):
    print(f"Dopant c = {c:.0e}: T* = {marker_temperature(c, 1.0):.1f} K")
print("all good")
```

Output:

```
h_S = 2.40 eV, s_S = 8.0 k, h_m = 0.70 eV
nu = 1.0e+13 1/s, a = 5.60e-08 cm, c = 1.0e-05
k = 8.617333e-05 eV/K, e^2 = 2.30708e-19 erg cm
1 S/cm = 8.98755e+11 1/s
Partition sums: N = 1.0e+08, T = 900 K
g_S at this T = 1.7796 eV
pure x: sum 1.04080e-05, formula 1.04106e-05
doped, c = 9.99983e-06
  x_c: sum 1.65469e-05, formula 1.65489e-05
  x_a: sum 6.54702e-06, formula 6.54905e-06
Energy from sum, separate vacancies = 1.2003 eV
Energy from sum, adjacent vacancies = 2.4000 eV
Frenkel: h_F = 1.50 eV, s_F = 5.0 k, T = 600 K
  n/N: sum 8.63774e-06, formula 8.64029e-06
Doped NaCl: T [K], sqrt(K), x_c, x_a, sigma [1/s], slope energy [eV]
   600 4.546e-09 1.000e-05 2.067e-12 2.624e+04 0.700
   700 1.252e-07 1.000e-05 1.567e-09 1.556e+05 0.700
   800 1.505e-06 1.022e-05 2.216e-07 5.936e+05 0.751
   900 1.041e-05 1.655e-05 6.549e-06 2.640e+06 1.380
  1000 4.892e-05 5.417e-05 4.417e-05 1.918e+07 1.778
  1050 9.494e-05 1.001e-04 9.007e-05 4.967e+07 1.837
Knee T*, formula = 897.67 K
Knee T*, crossing of far tangents = 897.65 K
1000/T* = 1.1140 1/K
kT* = 0.07735 eV
Knee: x_c = 1.6180e-05, x_a = 6.1803e-06
Knee: x_c/c = 1.6180
Knee: slope energy = 1.3633 eV
Knee: sigma = 2.5276e+06 1/s
Knee: sigma = 2.8123e-06 S/cm
Hot tangent energy = 1.9000 eV
Cold tangent energy = 0.7000 eV
h_S from twice their difference = 2.3999 eV
Halfway slope at T = 889.42 K
Greatest curvature: formula 878.05 K, grid 877.98 K
Dopant c = 1e-06: T* = 781.6 K
Dopant c = 1e-05: T* = 897.7 K
Dopant c = 1e-04: T* = 1054.1 K
all good
```
